Why a broad quantum-dot emission band need not mean broad levels

**Q:** I have a layer of InGaAs dots in GaAs. Near 10 K its emission band is 53 meV wide at half height. I conclude that each dot has a level 53 meV wide, so its excited state lives for ħ/(53 meV), about 12 fs.

**A:** Suppose the excited population instead decays in T1 = 1 ns. What line would one dot emit?

**Q:** By my rule its width is ħ/T1 = 0.66 μeV. That contradicts the band. Does a measured nanosecond decay settle the matter, then?

**A:** If the decay is that of the level itself, and not of a slower state feeding it, it refutes the 12 fs lifetime, but it does not yet prove that the line is narrow, because the phase of the emitted wave can be lost while the population survives.

Population goes as amplitude squared, so a population exp(−t/T1) has an amplitude exp(−t/2T1). Now let the surroundings kick the phase by +θ or −θ with equal probability, r times per unit time. Each kick multiplies the average of exp(iφ) by

(e^(iθ) + e^(−iθ))/2 = cos θ ≈ exp(−θ²/2) for small θ.

After rt independent kicks the factor is exp(−rθ²t/2). Call it exp(−t/T2*), so that 1/T2* = rθ²/2. The wave's correlation then decays as exp(−t/T2), with

1/T2 = 1/(2T1) + 1/T2*.

With ω measured from the line centre, the spectrum is proportional to

∫₀^∞ cos(ωt) exp(−t/T2) dt = (1/T2)/(ω² + 1/T2²).

This Lorentzian falls to half its peak at ω = ±1/T2. Its full width at half maximum in energy is therefore

Γ = 2ħ/T2 = ħ/T1 + 2ħ/T2*.

If T2* is also 1 ns, Γ = 0.66 + 2 × 0.66 = 1.97 μeV. A T2* of femtoseconds would give a broad line despite the slow decay. Your decay measurement bounds the width from below, not from above.

**Q:** So the band could still be the line of one dot, repeated many times?

**A:** As far as its width alone can tell, yes. Suppose the dots are independent, equally bright and share one line shape L. If p(E₀) is the distribution of their line centres, the ensemble emits

S(E) = ∫ p(E₀) L(E − E₀) dE₀.

The spectrum fixes this convolution, not its two factors. A Lorentzian of width Γ₁ has the Fourier transform exp(−Γ₁|t|/2ħ). Convolution multiplies transforms, and

exp(−Γ₁|t|/2ħ) exp(−Γ₂|t|/2ħ) = exp(−(Γ₁ + Γ₂)|t|/2ħ).

Centres spread with a 33 meV Lorentzian, each emitting a 20 meV line, give the same spectrum as identical dots with 53 meV lines. If you know that L is Lorentzian, the shape of the band does say more: a band whose wings fall as fast as a Gaussian's cannot be built from 53 meV Lorentzian lines.

**Q:** Fine, but I would need an actual reason for the centres to spread by tens of meV. My dots are nearly equal: height h = 5.0 ± 0.5 nm and indium fraction x = 0.50 ± 0.02.

**A:** Let us find how far those spreads move the line, reading the ± values as standard deviations. Take a flat dot with one effective mass per carrier and a separate parabolic potential in the plane. Then

E = E_b − βx + ε_e + ε_h + ħω_e + ħω_h.

Here E_b = 1.52 eV is the barrier gap and βx, with β = 0.95 eV, is the lowering of the gap inside the dot. The last two terms are the in-plane ground energies, 40 and 15 meV. A fraction f = 0.6 of βx forms the electron well and the rest forms the hole well, so the depths are 285 and 190 meV.

For one carrier of mass m in a well of depth V, the lowest state is A cos(kz) inside. Outside it decays as exp[−κ(|z| − h/2)], starting from A cos(kh/2) at the wall. The Schrödinger equation gives k² = 2mε/ħ² and κ² = 2m(V − ε)/ħ². Continuity of the slope at the wall requires

k tan(kh/2) = κ.

Take m = 0.060 free-electron masses for the electron and 0.35 for the hole. The solutions are then ε_e = 93.7 meV and ε_h = 25.0 meV. Hence E = 1520 − 475 + 93.7 + 25.0 + 55 ≈ 1219 meV.

**Q:** And if a dot is slightly taller?

**A:** For a normalised eigenstate, the first-order energy change is the average of the change in the Hamiltonian; the terms from the changing wavefunction cancel because its norm stays fixed. Increasing h by dh moves each wall outward by dh/2. The potential V disappears from two slices of that thickness, so

dε/dh = −V A² cos²(kh/2).

From the wall condition, tan²(kh/2) = κ²/k², so

cos²(kh/2) = 1/(1 + κ²/k²) = k²/(k² + κ²) = ε/V.

We still need A². Integrating the density inside and outside gives

1 = A²[h/2 + sin(kh)/(2k) + cos²(kh/2)/κ].

Since sin(kh)/(2k) = cos²(kh/2) tan(kh/2)/k = cos²(kh/2) κ/k², the last two terms add to

cos²(kh/2)(κ² + k²)/(k²κ) = 1/κ.

Thus A² = 2/(h + 2/κ), and

dε/dh = −2ε/(h + 2/κ).

With κ = 0.549 nm⁻¹ for the electron and 1.231 nm⁻¹ for the hole,

E_h = −2(93.7)/(5 + 2/0.549) − 2(25.0)/(5 + 2/1.231) ≈ −29.2 meV/nm.

E_h denotes the derivative of E with respect to h, and E_x that with respect to x. A taller dot emits at lower energy because its carriers are less confined.

**Q:** More indium also lowers the gap. Is E_x simply −β?

**A:** Not quite. Deepening a well while measuring ε from its bottom raises the potential outside. The same first-order rule gives dε/dV = P, the probability of finding the carrier outside:

P = A² cos²(kh/2)/κ = 2ε/[V(κh + 2)].

This is 0.139 for the electron and 0.032 for the hole. Since the depths are fβx and (1 − f)βx,

E_x = −β + fβP_e + (1 − f)βP_h
= −0.95[1 − 0.6(0.139) − 0.4(0.032)] eV
≈ −0.859 eV.

That is −8.59 meV for each 0.01 of indium fraction. Composition acts on the carriers in proportion to their presence in the dot.

For small deviations, δE = E_h δh + E_x δx. Squaring and averaging gives

σ_E² = (E_h σ_h)² + (E_x σ_x)² + 2ρE_hE_xσ_hσ_x,

where ρ is the correlation between height and composition. If ρ = 0,

σ_E = √[(29.2 × 0.5)² + (8.59 × 2)²] = √(14.6² + 17.2²) ≈ 22.6 meV.

Jointly Gaussian deviations give a Gaussian δE in this linear approximation. Its half-height condition, exp(−δE²/2σ_E²) = 1/2, gives δE = ±σ_E√(2 ln 2). The full width is

2√(2 ln 2) σ_E ≈ 53 meV.

**Q:** That is my whole band, with no broad level in it! Does it depend on the linear approximation, or on ρ being zero?

**A:** Keeping the full nonlinear dependence on h and x also gives 53 meV. Correlation matters more. Both derivatives are negative, so their product is positive. If taller dots tend to be richer in indium, with ρ = +0.5, the linear width becomes 65 meV. With ρ = −0.5 the two shifts partly cancel and it becomes 38 meV. The spreads of h and x are held fixed in this comparison.

**Q:** Where did the 1.97 μeV line go? Could I recover it from a very accurate band width?

**A:** We can calculate its contribution. Put γ = Γ/2, write σ for σ_E and measure E from the band centre. Multiplying the transforms of the Gaussian and the Lorentzian gives

S(E) = (1/π)∫₀^∞ cos(qE) exp(−σ²q²/2 − γq) dq.

For γ ≪ σ, use exp(−γq) ≈ 1 − γq. Then S ≈ g − (γ/π)J, where g is the Gaussian and

J(E) = ∫₀^∞ q cos(qE) exp(−σ²q²/2) dq.

Let I(E) be the same integral with q cos(qE) replaced by sin(qE). Then dI/dE = J, while integration by parts gives J = (1 − EI)/σ². So I obeys

dI/dE + EI/σ² = 1/σ², with I(0) = 0.

Its solution is I = (√2/σ)D(u), where u = E/(σ√2) and D(u) = exp(−u²)∫₀^u exp(s²) ds. This follows from D′ = 1 − 2uD. Therefore

J = [1 − 2uD(u)]/σ².

The Gaussian's half-height point is E₁ = σ√(2 ln 2), or u₁ = √(ln 2). Let the Lorentzian move it by d. Setting S(E₁ + d) = S(0)/2 and cancelling g(E₁) = g(0)/2 leaves

g′(E₁)d = (γ/π)[J(E₁) − J(0)/2].

On the left, g′(E₁) = −E₁g(0)/(2σ²). On the right, the bracket is [1/2 − 2u₁D(u₁)]/σ². Hence

d = (γ/π)[4u₁D(u₁) − 1]/[E₁g(0)].

Because g(0) = 1/(σ√(2π)), the product E₁g(0) is u₁/√π. Both sides of the band move outward, so the width grows by

2d = cΓ, with c = [4u₁D(u₁) − 1]/(√π u₁) ≈ 0.53.

The single-dot line adds about 1.05 μeV to 53 meV. To recover it you would need the rest of the band to that accuracy. Even a 10% increase in the Gaussian width would require Γ ≈ 9.6 meV.

**Q:** Then what measurement would decide between us?

**A:** Look at fewer dots. At 10¹⁰ dots per cm², a 1 μm² window contains 100 on average; take a window with that number. At the band centre their mean spacing is

σ_E√(2π)/100 ≈ 0.57 meV.

Consider a dot at the centre and M others. One other dot lies within ±δ of it with probability q ≈ 2δ/(σ_E√(2π)), for δ ≪ σ_E. All M miss that interval with probability

(1 − q)^M ≈ exp(−Mq) = exp[−2Mδ/(σ_E√(2π))].

For M = 99 and δ = 0.10 meV this is about 0.70. If your spectrometer resolves about 0.1 meV, many lines should stand apart. Such a line would not measure Γ = 2 μeV, but it would bound that dot's width far below 53 meV. If each isolated dot still showed a 53 meV band, your original picture of the width would be right, though the cause could be dephasing.

**Q:** May I then assume that any broad band comes from unequal dots?

**A:** No. Take a rough single-dot width of 10 meV at 300 K. With the spreads unchanged and only pairs in the ground level counted, the band grows from 53 to 59 meV, so inequality still dominates. Emission from pairs in excited in-plane levels would widen it further. Make both spreads five times smaller and their Gaussian width is 10.6 meV; the 10 meV line then raises the total to 16.9 meV. Both causes matter. As the spreads go to zero, the band becomes the single-dot line.

Warmth can also move pairs between dots. If they reach equilibrium at low filling, a dot with energy offset y gains a weight exp(−y/k_BT). Completing the square,

−y²/(2σ_E²) − y/(k_BT) = −(y + σ_E²/k_BT)²/(2σ_E²) + constant.

A Gaussian band shifts down by σ_E²/(k_BT) ≈ 20 meV without changing its width. The nonlinear band is not quite Gaussian: it shifts by 19 meV and narrows to 51 meV. These two figures omit the 10 meV line and the excited levels, and hold the gap fixed.

**Q:** How close is all this to my real layer?

**A:** The parameters are rough values for self-assembled InGaAs dots, so the close match to your 53 meV is an accident of the inputs and does not prove that your lines are narrow. Emission near 1.2 eV with a band of tens of meV is in the usual range of such dots. Of the omissions estimated here, the spread of in-plane confinement matters most for the width. An independent 10% spread of the in-plane confinement length adds a standard deviation of 12 meV and raises the width from 53 to 60 meV. That length is not the diameter itself: in a parabolic potential of fixed depth at the dot's rim, it grows only as the square root of the diameter. The in-plane energy then varies as 1/diameter, and a 10% spread of diameter adds about 5.5 meV instead. A flat disc with a steep side wall is more sensitive: at 15 nm diameter, where the in-plane energy is about 60 meV, the same spread adds about 10 meV. Electron–hole attraction lowers the emission by about 20 meV in first order but, with the in-plane length held fixed, changes the width by less than 1 meV. A barrier electron mass of 0.067 instead of 0.060, or an electron mass that rises with the confinement energy ε_e while the in-plane energy is held fixed, shifts the line by less than 5 meV and also changes the width by less than 1 meV. A lighter dot mass makes the mass step matter more: with 0.045 inside, the barrier mass 0.067 lowers the line by 12 meV and narrows the band by about 2 meV. Real dots may also differ in brightness and strain, which would reweight or move their lines. The numerical output below gives the separate estimates. Its "excited/ground pair population" counts, as excited, only the two matching pairs with both carriers in the first excited in-plane level; pairs with just one carrier excited are left out.

**Q:** So I should report 53 meV as the width of the layer's emission, and leave the width of a dot's level open until I have resolved single dots.

**A:** Yes. And if you want a narrower band at low temperature, and height and composition vary independently, the numbers here tell you to work first on composition and height; an independent 10% spread of diameter matters less, 5.5 to 10 meV depending on the dot's shape against 14.6 and 17.2 meV, though a diameter that grows with height adds directly to the height term. Check the correlation before you start: with ρ = −0.5, removing the height spread while σ_x stays at 0.02 would widen the band from 38 to about 40 meV, because the height shifts were partly cancelling those of composition. If equal heights also remove the part of the composition spread tied to height, σ_x falls by √(1 − ρ²) and the band narrows to 35 meV.

Calculated quantities

```
Inputs: h=5.0 +/- 0.5 nm; x=0.5 +/- 0.02; T1=1.0 ns; T2*=1.0 ns
Barrier gap=1.52 eV; beta=0.95 eV; electron fraction=0.6
Masses/m0: electron=0.06, hole along growth=0.35
Lateral quanta: electron=40 meV, hole=15 meV
Electron well depth: 285.0 meV
Hole well depth: 190.0 meV
Electron height-confinement energy: 93.7 meV
Hole height-confinement energy: 25.0 meV
Electron decay constant kappa: 0.549 1/nm
Hole decay constant kappa: 1.231 1/nm
Electron probability outside: 0.139
Hole probability outside: 0.032
Emission energy at mean h,x: 1.219 eV
Emission wavelength: 1017 nm
Height sensitivity: -29.2 meV/nm
Composition sensitivity per 0.01: -8.59 meV
Height contribution, std: 14.6 meV
Composition contribution, std: 17.2 meV
Total linear std: 22.6 meV
Linear ensemble FWHM: 53.1 meV
Full nonlinear std: 22.8 meV
Full nonlinear ensemble FWHM: 53.1 meV
Linear FWHM, correlation -0.5: 37.8 meV
Linear FWHM, correlation +0.5: 64.9 meV
Lifetime part of single-dot FWHM: 0.658 ueV
Total single-dot FWHM: 1.97 ueV
Linear ensemble/single-dot width ratio: 26896
False lifetime from linear ensemble FWHM: 12.4 fs
Narrow-line coefficient c: 0.5325
Single-dot width added to band: 1.05 ueV
Single-dot FWHM needed for 10% wider band: 9.6 meV
Window: 1 um2, density 1e+10 cm^-2, 100 dots
Mean line spacing at band centre: 0.57 meV
Isolation distance: 0.10 meV
Isolation probability, formula: 0.705
Isolation probability, sampled: 0.705
Barrier mass 0.067: shift -2.9 meV, FWHM 52.6 meV
Nonparabolicity: shift -4.4 meV, FWHM 52.5 meV
Attraction (eps=12.9): shift -19.9 meV, FWHM 52.9 meV
10% lateral-length spread, std: 12.0 meV
Band FWHM including lateral spread: 60.2 meV
Effective alloy sites: 19929
Random-alloy composition std: 0.0035
Random-alloy energy std: 3.0 meV
Shift for +0.3 nm height: -8.3 meV
Acoustic-phonon energy scale: 0.58 meV
300 K: assumed single-dot FWHM: 10.0 meV
300 K: nonlinear band with that width: 58.7 meV
Five times smaller spreads: Gaussian FWHM: 10.6 meV
Same uniform dots with 300 K line: FWHM: 16.9 meV
300 K: Gaussian redistribution shift: -19.7 meV
300 K: nonlinear redistribution shift -19.3 meV, FWHM 51.4 meV
300 K: excited/ground pair population: 0.24
300 K: electron escape depth/kT: 5.9
300 K: hole escape depth/kT: 5.8
```
